# Why absorption and energy-loss spectra peak at different energies: a numerical check

```python
"""
Result under test: absorption Im(eps) and energy loss -Im(1/eps) differ by
the long-range (G=0) Coulomb term. For a Lorentz oscillator,
    eps   = 1 + P/(wT^2 - w^2 - i*gamma*w)
    1/eps = 1 - P/(wL^2 - w^2 - i*gamma*w),    wL^2 = wT^2 + P,
and the two spectra merge for isolated molecules, where P -> 0.

Symbols (Hartree atomic units): w frequency, gamma damping, P = 4 pi f/V
squared plasma frequency, f electrons per molecule, V = a^3 cell volume,
s width of the Gaussian form factor exp(-k^2 s^2/2), w_bare frequency without
Coulomb coupling, w_mol frequency of the isolated molecule, wT and wL
resonances without and with the G=0 Coulomb term.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

EV = physical_constants["Hartree energy in eV"][0]
f, w_bare, s, gamma, a0 = 2.0, 0.3, 0.8, 0.02, 6.0


def lorentz(w, resonance_squared, strength, damping):
    return strength / (resonance_squared - w**2 - 1j * damping * w)


def find_peak(function, low, high):
    grid = np.linspace(low, high, 4001)
    i = int(np.argmax(function(grid)))
    assert 0 < i < len(grid) - 1
    best = minimize_scalar(lambda w: -function(w), method="bounded",
                           bounds=(grid[i - 1], grid[i + 1]),
                           options={"xatol": 1e-11})
    return best.x


def lattice_resonances(a):
    """Squared resonances from the explicit reciprocal-lattice sum."""
    n = int(np.ceil(5.8 * a / (2 * np.pi * s)))
    g = 2 * np.pi / a * np.arange(-n, n + 1)
    g_squared = (g[:, None, None]**2 + g[None, :, None]**2
                 + g[None, None, :]**2)
    g_squared[n, n, n] = 1.0  # numerator vanishes here: G=0 is left out
    total = np.sum(g[None, None, :]**2 / g_squared
                   * np.exp(-g_squared * s**2))
    P = 4 * np.pi * f / a**3
    wT2 = w_bare**2 + P * total
    return P, wT2, wT2 + P


P, wT2, wL2 = lattice_resonances(a0)
wT, wL = np.sqrt(wT2), np.sqrt(wL2)


def eps(w):
    return 1 + lorentz(w, wT2, P, gamma)


def absorption(w):
    return np.imag(eps(w))


def loss(w):
    return -np.imag(1 / eps(w))


# Microscopic Dyson equation, scaled on both sides by the square root of v.
m = np.arange(-5, 6)
triples = np.array(np.meshgrid(m, m, m, indexing="ij")).reshape(3, -1).T
triples = triples[np.sum(triples**2, axis=1) <= 27]
triples = triples[np.argsort(np.sum(triples**2, axis=1), kind="stable")]
q = 1e-4 * np.array([1.0, 2.0, 2.0]) / 3
k = q + 2 * np.pi / a0 * triples
k2 = np.sum(k**2, axis=1)
unit = k / np.sqrt(k2)[:, None]
form = np.exp(-k2 * s**2 / 2)
shape = (unit @ unit.T) * np.outer(form, form)
coulomb_full = np.ones(len(k))
coulomb_short = coulomb_full.copy()
coulomb_short[0] = 0.0


def response_head(w, kernel):
    """G=G'=0 element of v*chi; kernel is given in units of v."""
    chi_bare = -lorentz(w, w_bare**2, P, gamma) * shape
    matrix = np.eye(len(k)) - chi_bare * kernel[None, :]
    return np.linalg.solve(matrix, chi_bare[:, 0])[0]


w_grid = np.linspace(0.60, 0.78, 37)
eps_matrix = np.array([1 - response_head(w, coulomb_short) for w in w_grid])
inv_matrix = np.array([1 + response_head(w, coulomb_full) for w in w_grid])
inv_formula = 1 - lorentz(w_grid, wL2, P, gamma)
assert np.max(abs(eps_matrix - eps(w_grid))) < 1e-4
assert np.max(abs(inv_matrix - inv_formula)) < 1e-4
assert np.max(abs(eps_matrix * inv_matrix - 1)) < 1e-7
step = w_grid[1] - w_grid[0]
matrix_abs_peak = w_grid[np.argmax(eps_matrix.imag)]
matrix_loss_peak = w_grid[np.argmax(-inv_matrix.imag)]
assert abs(matrix_abs_peak - wT) < step
assert abs(matrix_loss_peak - wL) < step

# A static xc kernel with long-range and contact parts moves both resonances.
alpha_xc, contact_xc = 1.0, 0.5
kernel_xc = -(alpha_xc + contact_xc * k2) / (4 * np.pi)
xc_T2, xc_L2 = [], []
for w in (0.50, 0.65, 0.80):
    e = 1 - response_head(w, coulomb_short + kernel_xc)
    inv = 1 + response_head(w, coulomb_full + kernel_xc)
    assert abs(e * inv - 1) < 1e-7
    xc_T2.append((P / (e - 1)).real + w**2)
    xc_L2.append((P / (1 - inv)).real + w**2)
assert np.ptp(xc_T2) < 1e-6 and np.ptp(xc_L2) < 1e-6
assert abs(xc_L2[0] - xc_T2[0] - P) < 1e-6
assert abs(xc_T2[0] - wT2) > 0.01

# Peaks, equal sum rules, and suppression of loss by screening.
peak_abs = find_peak(absorption, 0.4, 1.0)
peak_loss = find_peak(loss, 0.4, 1.0)
assert abs(peak_abs - (wT - gamma**2 / (8 * wT))) < 1e-6
assert abs(peak_loss - (wL - gamma**2 / (8 * wL))) < 1e-6


def first_moment(function, center):
    near = quad(lambda w: w * function(w), 0, 3, points=[center],
                limit=300, epsabs=1e-10)[0]
    far = quad(lambda w: w * function(w), 3, np.inf, epsabs=1e-10)[0]
    return near + far


moment_abs = first_moment(absorption, wT)
moment_loss = first_moment(loss, wL)
assert abs(moment_abs - np.pi * P / 2) < 1e-6
assert abs(moment_loss - np.pi * P / 2) < 1e-6
zero_re = brentq(lambda w: np.real(eps(w)), 0.69, 0.78)
assert abs(zero_re - wL) < 0.1 * gamma
assert loss(wT) < 0.02 * loss(peak_loss)
peak_coefficient = find_peak(lambda w: w * np.imag(np.sqrt(eps(w))), 0.4, 1.0)
assert wT < peak_coefficient < wT + gamma

# Isolated molecule from the real-space energy of two unit Gaussians.
s_mp = mp.mpf(s)


def gaussian_energy(z):
    if z == 0:
        return 1 / (s_mp * mp.sqrt(mp.pi))
    return mp.erf(z / (2 * s_mp)) / z


self_coupling = float(-mp.diff(gaussian_energy, 0, 2))
assert abs(self_coupling - 1 / (6 * np.sqrt(np.pi) * s**3)) < 1e-9
w_mol2 = w_bare**2 + f * self_coupling
w_mol = np.sqrt(w_mol2)
fine = np.linspace(0.45, 0.95, 20001)
alpha_im = np.imag(lorentz(fine, w_mol2, f, gamma))
rows = []
for a in (6.0, 10.0, 20.0, 40.0):
    Pa, T2, L2 = lattice_resonances(a)
    # At a = 6 bohr the small Gaussian overlap of neighbours remains.
    tolerance = 5e-6 if a == 6.0 else 1e-8
    assert abs(T2 - (w_mol2 - Pa / 3)) < tolerance
    assert abs(L2 - (w_mol2 + 2 * Pa / 3)) < tolerance
    eps_a = 1 + lorentz(fine, T2, Pa, gamma)
    scale = a**3 / (4 * np.pi)
    abs_a, loss_a = scale * eps_a.imag, -scale * (1 / eps_a).imag
    mismatch = np.max(abs(abs_a - loss_a)) / np.max(alpha_im)
    error_alpha = max(np.max(abs(abs_a - alpha_im)),
                      np.max(abs(loss_a - alpha_im))) / np.max(alpha_im)
    rows.append((a, np.sqrt(T2), np.sqrt(L2), mismatch, error_alpha))
assert 7 < rows[2][3] / rows[3][3] < 9  # volume ratio is 8
assert rows[3][4] < 0.02
split_last = rows[3][2] - rows[3][1]
split_dilute = 2 * np.pi * f / (40.0**3 * w_mol)
assert abs(split_last / split_dilute - 1) < 1e-3

# Weak exciton below a strong oscillator that supplies the background.
wx, Sx, wh, Sh, gx = 0.2, 0.005, 0.5, 1.0, 0.004


def eps_two(w):
    return 1 + lorentz(w, wx**2, Sx, gx) + lorentz(w, wh**2, Sh, gx)


def loss_two(w):
    return -np.imag(1 / eps_two(w))


background = 1 + Sh / (wh**2 - wx**2)
x_abs = find_peak(lambda w: np.imag(eps_two(w)), 0.17, 0.23)
x_loss = find_peak(loss_two, 0.17, 0.23)
x_formula = np.sqrt(wx**2 + Sx / background)
assert abs(x_loss - x_formula) < 5e-5
height_abs, height_loss = np.imag(eps_two(x_abs)), loss_two(x_loss)
height_formula = Sx / (background**2 * gx * x_formula)
assert abs(height_loss / height_formula - 1) < 0.02
plasmon = find_peak(loss_two, 0.6, 1.6)
assert loss_two(plasmon) > 10 * height_loss

print("MODEL CRYSTAL")
print(f"electrons per molecule f = {f:.1f}")
print(f"bare frequency = {w_bare:.3f} hartree")
print(f"Gaussian width s = {s:.2f} bohr")
print(f"damping gamma = {gamma:.3f} hartree")
print(f"lattice constant a = {a0:.1f} bohr")
print(f"cell volume V = {a0**3:.1f} bohr^3")
print(f"P = 4 pi f/V = {P:.6f} hartree^2")
print(f"plasma frequency sqrt(P) = {np.sqrt(P):.5f} hartree")
print(f"wT^2 = {wT2:.6f} hartree^2")
print(f"wL^2 = {wL2:.6f} hartree^2")
print(f"wT = {wT:.5f} hartree")
print(f"wL = {wL:.5f} hartree")
print(f"absorption peak = {peak_abs:.5f} hartree = {peak_abs*EV:.3f} eV")
print(f"loss peak = {peak_loss:.5f} hartree = {peak_loss*EV:.3f} eV")
gap = peak_loss - peak_abs
print(f"peak separation = {gap:.5f} hartree = {gap*EV:.3f} eV")
print(f"upper zero of Re eps = {zero_re:.5f} hartree")
print(f"absorption-coefficient peak = {peak_coefficient:.5f} hartree")
print(f"Im eps at wT = {absorption(wT):.4f} (no unit)")
print(f"|eps|^2 at wT = {abs(eps(wT))**2:.3f} (no unit)")
print(f"loss at wT = {loss(wT):.4f} (no unit)")
print(f"loss at its peak = {loss(peak_loss):.4f} (no unit)")
print(f"first moment, absorption = {moment_abs:.6f} hartree^2")
print(f"first moment, loss = {moment_loss:.6f} hartree^2")
print("DYSON MATRIX")
print(f"number of G vectors = {len(k)}")
print(f"frequency grid step = {step:.4f} hartree")
print(f"peak without G=0 term = {matrix_abs_peak:.3f} hartree")
print(f"peak with G=0 term = {matrix_loss_peak:.3f} hartree")
print(f"xc long-range alpha = {alpha_xc:.2f} (no unit)")
print(f"xc contact strength = {contact_xc:.2f} hartree bohr^3")
print(f"with xc: wT = {np.sqrt(xc_T2[0]):.5f} hartree")
print(f"with xc: wL = {np.sqrt(xc_L2[0]):.5f} hartree")
print(f"with xc: wL^2-wT^2 = {xc_L2[0]-xc_T2[0]:.6f} hartree^2")
print("ISOLATED-MOLECULE LIMIT")
print(f"self-coupling = {self_coupling:.6f} hartree^2 per electron")
print(f"w_mol = {w_mol:.5f} hartree = {w_mol*EV:.3f} eV")
print("a (bohr), wT, wL, wL-wT (hartree), max mismatch/peak (%)")
for a, t, l, mismatch, error_alpha in rows:
    print(f"{a:4.0f} {t:.5f} {l:.5f} {l-t:.5f} {100*mismatch:.2f}")
print(f"dilute splitting formula, a=40: {split_dilute:.6f} hartree")
print(f"max error against Im alpha, a=40: {100*rows[3][4]:.2f} %")
print("WEAK EXCITON ON A BACKGROUND")
print(f"exciton: w={wx:.3f} hartree, S={Sx:.4f} hartree^2")
print(f"strong line: w={wh:.3f} hartree, S={Sh:.3f} hartree^2")
print(f"damping of both = {gx:.4f} hartree")
print(f"background eps_b = {background:.4f} (no unit)")
print(f"exciton absorption peak = {x_abs:.5f} hartree")
print(f"exciton loss peak = {x_loss:.5f} hartree")
print(f"loss-peak formula = {x_formula:.5f} hartree")
print(f"exciton shift = {(x_loss-x_abs)*EV:.4f} eV")
print(f"height in Im eps = {height_abs:.4f} (no unit)")
print(f"height in loss = {height_loss:.4f} (no unit)")
print(f"plasmon loss peak = {plasmon:.4f} hartree")
print(f"plasmon loss height = {loss_two(plasmon):.2f} (no unit)")
print("PASS")
```

Output:

```
MODEL CRYSTAL
electrons per molecule f = 2.0
bare frequency = 0.300 hartree
Gaussian width s = 0.80 bohr
damping gamma = 0.020 hartree
lattice constant a = 6.0 bohr
cell volume V = 216.0 bohr^3
P = 4 pi f/V = 0.116355 hartree^2
plasma frequency sqrt(P) = 0.34111 hartree
wT^2 = 0.418528 hartree^2
wL^2 = 0.534883 hartree^2
wT = 0.64694 hartree
wL = 0.73136 hartree
absorption peak = 0.64686 hartree = 17.602 eV
loss peak = 0.73129 hartree = 19.899 eV
peak separation = 0.08443 hartree = 2.297 eV
upper zero of Re eps = 0.73008 hartree
absorption-coefficient peak = 0.65232 hartree
Im eps at wT = 8.9928 (no unit)
|eps|^2 at wT = 81.870 (no unit)
loss at wT = 0.1098 (no unit)
loss at its peak = 7.9551 (no unit)
first moment, absorption = 0.182770 hartree^2
first moment, loss = 0.182770 hartree^2
DYSON MATRIX
number of G vectors = 619
frequency grid step = 0.0050 hartree
peak without G=0 term = 0.645 hartree
peak with G=0 term = 0.730 hartree
xc long-range alpha = 1.00 (no unit)
xc contact strength = 0.50 hartree bohr^3
with xc: wT = 0.59065 hartree
with xc: wL = 0.68208 hartree
with xc: wL^2-wT^2 = 0.116355 hartree^2
ISOLATED-MOLECULE LIMIT
self-coupling = 0.183655 hartree^2 per electron
w_mol = 0.67625 hartree = 18.402 eV
a (bohr), wT, wL, wL-wT (hartree), max mismatch/peak (%)
   6 0.64694 0.73136 0.08442 103.26
  10 0.67002 0.68852 0.01850 79.51
  20 0.67547 0.67779 0.00232 15.18
  40 0.67615 0.67644 0.00029 1.92
dilute splitting formula, a=40: 0.000290 hartree
max error against Im alpha, a=40: 1.28 %
WEAK EXCITON ON A BACKGROUND
exciton: w=0.200 hartree, S=0.0050 hartree^2
strong line: w=0.500 hartree, S=1.000 hartree^2
damping of both = 0.0040 hartree
background eps_b = 5.7619 (no unit)
exciton absorption peak = 0.19999 hartree
exciton loss peak = 0.20214 hartree
loss-peak formula = 0.20216 hartree
exciton shift = 0.0585 eV
height in Im eps = 6.2683 (no unit)
height in loss = 0.1849 (no unit)
plasmon loss peak = 1.1199 hartree
plasmon loss height = 224.32 (no unit)
PASS
```
